# Remote charge disorder: logarithmic divergence and its removal by a metal gate: a numerical check

```python
"""
Result under test: random charges (areal density n) at distance d from a
channel, in a medium of dielectric constant kappa, give a potential-energy
variance that grows as the logarithm of the sampled radius. A grounded metal
plane at distance h beyond the charges makes the variance finite:
    variance = A * ln((d+h)^2 / (d*(d+2h))),   A = 2*pi*n*(C/kappa)^2,
with C = e^2/(4*pi*eps0). Lengths are in nm and energies in eV.
Kernels U(q) are in-plane Fourier transforms of the energy of one charge.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.special import exp1, j0

C = const.e / (4 * np.pi * const.epsilon_0) * 1e9
kT = const.k * 300.0 / const.e

# Rough values for a metal / HfO2 / SiO2 / silicon stack
density_cm2 = 5e12
n = density_cm2 * 1e-14
t_il, t_hk, z_channel = 1.0, 2.0, 1.0
k_si, k_il, k_hk = 11.7, 3.9, 20.0
kappa = (k_si + k_hk) / 2
d, h = t_il + z_channel, t_hk
A = 2 * np.pi * n * (C / kappa) ** 2
metal_length, body_depth, gate_length = 0.05, 50.0, 20.0
mass_ratio, valleys = 0.19, 2


def close(value, reference, tolerance):
    return abs(value - reference) <= tolerance * abs(reference)


def gated_energy(r):
    return C / kappa * (1 / np.sqrt(r**2 + d**2)
                        - 1 / np.sqrt(r**2 + (d + 2 * h) ** 2))


def gated_kernel(q, gap=h):
    return (2 * np.pi * C / (kappa * q) * np.exp(-q * d)
            * -np.expm1(-2 * q * gap))


def gated_variance(gap):
    return A * np.log((d + gap) ** 2 / (d * (d + 2 * gap)))


nodes, weights = np.polynomial.legendre.leggauss(600)


def kernel_variance(kernel, upper=20 / d):
    # The substitution q = s^2 resolves long wavelengths.
    s = np.sqrt(upper) * (nodes + 1) / 2
    w = np.sqrt(upper) * weights / 2
    q = s**2
    return n / (2 * np.pi) * np.sum(w * 2 * s * q * kernel(q) ** 2)


def stack_kernel(q, thickness=t_hk, penetration=0.0, body=np.inf):
    """Three dielectrics; optional field penetration and grounded body."""
    th, ti = np.tanh(q * thickness), np.tanh(q * t_il)
    if penetration > 0:
        metal = np.sqrt(1 + 1 / (q * penetration) ** 2)
        above = k_hk * (metal + k_hk * th) / (k_hk + metal * th)
    else:
        above = k_hk / th
    silicon = k_si / np.tanh(q * body)
    below = k_il * (silicon + k_il * ti) / (k_il + silicon * ti)
    sheet = 4 * np.pi * C / (q * (above + below))
    surface = sheet / (np.cosh(q * t_il)
                       + silicon / k_il * np.sinh(q * t_il))
    decay = (np.exp(-q * z_channel)
             * (1 - np.exp(-2 * q * (body - z_channel)))
             / (1 - np.exp(-2 * q * body)))
    return surface * decay


def grid_kernel(q, constants, body, penetration=0.0, response=0.0):
    """Finite-volume Poisson solution at fixed in-plane wavevector."""
    step = 0.005
    gate = t_il + t_hk
    cells = round((gate + 20 * penetration + body) / step)
    centre = -body + (np.arange(cells) + 0.5) * step
    k = np.where(centre < 0, constants[0],
                 np.where(centre < t_il, constants[1],
                          np.where(centre < gate, constants[2], 1.0)))
    q2 = np.full(cells, q**2)
    if penetration > 0:
        q2[centre > gate] += 1 / penetration**2
    band = np.zeros((3, cells - 1))
    band[0, 1:] = -k[1:-1] / step
    band[2, :-1] = -k[1:-1] / step
    band[1] = ((k[:-1] + k[1:]) / step
               + step * (k[:-1] * q2[:-1] + k[1:] * q2[1:]) / 2)
    source = round((t_il + body) / step) - 1
    channel = round((body - z_channel) / step) - 1
    band[1, channel] += 4 * np.pi * C * response
    right = np.zeros(cells - 1)
    right[source] = 4 * np.pi * C
    return solve_banded((1, 1), band, right)[channel]


# Kernels against the Coulomb law and against the Poisson grid
for r in (0.5, 5.0):
    inverse = quad(lambda q: j0(q * r) * np.exp(-q * d), 0, 20 / d,
                   limit=300)[0]
    assert close(inverse, 1 / np.hypot(r, d), 1e-6)
    inverse = quad(lambda q: q * j0(q * r) * gated_kernel(q)
                   / (2 * np.pi), 0, 20 / d, limit=300)[0]
    assert close(inverse, gated_energy(r), 1e-5)
for q in (0.5, 2.0):
    assert close(grid_kernel(q, (kappa,) * 3, 40.0),
                 gated_kernel(q), 1e-3)

# Ungated variance with a long-wavelength cutoff
for q_min in (1e-2, 1e-4, 1e-6):
    direct = A * quad(lambda x: np.exp(-2 * d * np.exp(x)),
                      np.log(q_min), np.log(20 / d), limit=300)[0]
    assert close(direct, A * exp1(2 * q_min * d), 1e-6)
radius = 1e5
matched = np.exp(-np.euler_gamma) / (2 * radius)
disk = n * quad(lambda x: 2 * np.pi * np.exp(2 * x) * (C / kappa) ** 2
                / (np.exp(2 * x) + d**2), np.log(1e-5),
                np.log(radius), limit=300)[0]
assert close(disk, A / 2 * np.log1p((radius / d) ** 2), 1e-6)
assert close(disk, A * exp1(2 * matched * d), 1e-4)

# Gated variance in real space, in wavevector space and in both limits
real_space = n * quad(lambda r: 2 * np.pi * r * gated_energy(r) ** 2,
                      0, np.inf)[0]
assert close(real_space, gated_variance(h), 1e-6)
gaps = (2.0, 10.0, 100.0, 1000.0)
for gap in gaps:
    assert close(kernel_variance(lambda q: gated_kernel(q, gap)),
                 gated_variance(gap), 1e-5)
far = kernel_variance(lambda q: gated_kernel(q, 1000.0))
assert close(far, A * np.log(1000.0 / (2 * d)), 2e-3)
near = kernel_variance(lambda q: gated_kernel(q, 0.002))
assert close(near, A * (0.002 / d) ** 2, 5e-3)
area_integral = quad(lambda r: 2 * np.pi * r * gated_energy(r),
                     0, np.inf)[0]
assert close(area_integral, 4 * np.pi * C * h / kappa, 1e-5)
mean_shift = n * area_integral
sigma = np.sqrt(gated_variance(h))
skewness = n * quad(lambda r: 2 * np.pi * r * gated_energy(r) ** 3,
                    0, np.inf)[0] / sigma**3

# Random sampling; tolerances are several statistical standard errors
rng = np.random.default_rng(7)
samples, largest = 10000, 64.0
counts = rng.poisson(n * np.pi * largest**2, samples)
owner = np.repeat(np.arange(samples), counts)
r2 = largest**2 * rng.random(owner.size)
bare = C / kappa / np.sqrt(r2 + d**2)
radii = (8.0, 16.0, 32.0, 64.0)
sampled = []
for R in radii:
    total = np.bincount(owner, weights=bare * (r2 < R**2),
                        minlength=samples)
    sampled.append(total.var())
    assert close(sampled[-1], A / 2 * np.log1p((R / d) ** 2), 0.07)
signs = rng.choice((-1.0, 1.0), owner.size)
total = np.bincount(owner, weights=bare * signs, minlength=samples)
signed_variance = total.var()
assert close(signed_variance, A / 2 * np.log1p((largest / d) ** 2), 0.07)
total = np.bincount(owner, weights=gated_energy(np.sqrt(r2)),
                    minlength=samples)
sampled_sigma = total.std()
assert close(total.var(), gated_variance(h), 0.08)
sampled_skew = np.mean((total - total.mean()) ** 3) / total.std() ** 3
assert abs(sampled_skew - skewness) < 0.2

# One charge at random in each square cell: even spacing
width, sets = 32, 4000
cell = 1 / np.sqrt(n)
index = np.arange(width) - width / 2
ix, iy = (g.ravel() for g in np.meshgrid(index, index))
shift = rng.random((2, sets, 1)) - 0.5
x = cell * (ix + rng.random((sets, width**2)) + shift[0])
y = cell * (iy + rng.random((sets, width**2)) + shift[1])
distance = np.hypot(x, y)
even = C / kappa / np.sqrt(distance**2 + d**2)
inner = (np.abs(ix + 0.5) < 4) & (np.abs(iy + 0.5) < 4)
even_small = even[:, inner].sum(axis=1).var()
even_large = even.sum(axis=1).var()
even_sigma = gated_energy(distance).sum(axis=1).std()
assert abs(even_large - even_small) < 0.1 * A * np.log(4)

# Layered stack with penetration and body, and its long-wave limits
for q in (0.05, 0.5, 2.0):
    for depth in (0.0, metal_length):
        grid = grid_kernel(q, (k_si, k_il, k_hk), body_depth, depth)
        assert close(grid, stack_kernel(q, penetration=depth,
                                        body=body_depth), 2e-3)
assert close(1e-4 * stack_kernel(1e-4, thickness=1e6),
             2 * np.pi * C / kappa, 1e-3)
assert close(stack_kernel(1e-5), 4 * np.pi * C * t_hk / k_hk, 1e-3)

# Thickness of the electron layer: density b^3 z^2 exp(-b z)/2
def thick_kernel(q):
    return (gated_kernel(q) * np.exp(q * z_channel)
            / (1 + q * z_channel / 3) ** 3)


b = 3 / z_channel
for q in (0.3, 1.5):
    average = quad(lambda z: b**3 / 2 * z**2 * np.exp(-(b + q) * z),
                   0, np.inf)[0]
    assert close(thick_kernel(q), gated_kernel(q)
                 * np.exp(q * z_channel) * average, 1e-7)

# Linear screening by one electron subband at 300 K
mass = mass_ratio * const.m_e
states = valleys * mass / (np.pi * const.hbar**2) * const.e * 1e-18


def electron_response(ns):
    return states * -np.expm1(-ns / (states * kT))


def screened_kernel(q, ns):
    own = 2 * np.pi * C / (kappa * q) * -np.expm1(-2 * q * (d + h))
    return gated_kernel(q) / (1 + electron_response(ns) * own)


def filled(mu):
    return states * quad(lambda e: 1 / (1 + np.exp((e - mu) / kT)),
                         0, 1.5, epsabs=1e-13, epsrel=1e-11,
                         limit=300)[0]


carrier_cm2 = (1e11, 1e13)
for ns_cm2 in carrier_cm2:
    ns = ns_cm2 * 1e-14
    mu = kT * np.log(np.expm1(ns / (states * kT)))
    slope = (filled(mu + 1e-4) - filled(mu - 1e-4)) / 2e-4
    assert close(slope, electron_response(ns), 1e-4)
    for q in (0.5, 2.0):
        grid = grid_kernel(q, (kappa,) * 3, 40.0,
                           response=electron_response(ns))
        assert close(grid, screened_kernel(q, ns), 2e-3)

long_share = (kernel_variance(gated_kernel, np.pi / gate_length)
              / gated_variance(h))
thermal = const.h / np.sqrt(2 * np.pi * mass * const.k * 300.0) * 1e9


def spread(kernel):
    return np.sqrt(kernel_variance(kernel))


print(f"charge density n = {density_cm2:.1e} cm^-2")
print(f"SiO2 thickness = {t_il:.1f} nm")
print(f"HfO2 thickness, charge-gate distance h = {h:.1f} nm")
print(f"channel depth in silicon = {z_channel:.1f} nm")
print(f"charge-channel distance d = {d:.1f} nm")
print(f"dielectric constants Si, SiO2, HfO2 = {k_si}, {k_il}, {k_hk}")
print(f"mean dielectric constant kappa = {kappa:.2f}")
print(f"e^2/(4 pi eps0) = {C:.4f} eV nm")
print(f"variance prefactor A = {A:.4e} eV^2")
print(f"thermal energy at 300 K = {kT:.4f} eV")
print("Ungated variance: sampled, formula")
for R, value in zip(radii, sampled):
    formula = A / 2 * np.log1p((R / d) ** 2)
    print(f"  R = {R:.0f} nm: {value:.3e}, {formula:.3e} eV^2")
print(f"  random signs, R = 64 nm: {signed_variance:.3e} eV^2")
print(f"  added per doubling, A ln 2 = {A * np.log(2):.3e} eV^2")
for R in (1e2, 1e3, 1e6):
    value = np.sqrt(A / 2 * np.log1p((R / d) ** 2))
    print(f"ungated spread, R = {R:.0e} nm: {value:.4f} eV")
print(f"gated logarithm = {gated_variance(h) / A:.4f}")
print(f"gated variance = {gated_variance(h):.4e} eV^2")
hartree = const.physical_constants["Hartree energy in eV"][0]
print(f"gated spread = {sigma:.4f} eV = {sigma / hartree:.3e} hartree")
print(f"gated spread, random sampling = {sampled_sigma:.4f} eV")
for gap in gaps[1:]:
    value = np.sqrt(gated_variance(gap))
    print(f"gated spread, h = {gap:.0f} nm: {value:.4f} eV")
print(f"gated kernel at q = 0: {area_integral:.3f} eV nm^2")
print(f"size of mean shift, one sign = {mean_shift:.4f} eV")
print(f"skewness, one sign: {skewness:.3f}, sampled {sampled_skew:.3f}")
print("Even spacing, ungated variance")
print(f"  square {8 * cell:.1f} nm wide: {even_small:.3e} eV^2")
print(f"  square {width * cell:.1f} nm wide: {even_large:.3e} eV^2")
print(f"  random charges would add A ln 4 = {A * np.log(4):.3e} eV^2")
print("Gated spread with one neglected effect restored")
print(f"  even spacing: {even_sigma:.4f} eV")
print(f"  electron-layer thickness: {spread(thick_kernel):.4f} eV")
for ns_cm2 in carrier_cm2:
    value = spread(lambda q: screened_kernel(q, ns_cm2 * 1e-14))
    print(f"  screening, {ns_cm2:.0e} electrons cm^-2: {value:.4f} eV")
print(f"  three dielectrics: {spread(stack_kernel):.4f} eV")
value = spread(lambda q: stack_kernel(q, penetration=metal_length))
print(f"  three dielectrics + gate penetration: {value:.4f} eV")
value = spread(lambda q: stack_kernel(q, body=body_depth))
print(f"  three dielectrics + grounded body: {value:.4f} eV")
print(f"gate penetration length = {metal_length:.2f} nm")
print(f"grounded body depth = {body_depth:.0f} nm")
print(f"variance share, waves over {2 * gate_length:.0f} nm"
      f" (gate {gate_length:.0f} nm): {long_share:.3f}")
print(f"in-plane mass = {mass_ratio:.2f} m_e, valleys = {valleys}")
print(f"electron thermal wavelength at 300 K = {thermal:.2f} nm")
print("no test failed")
```

Output:

```
charge density n = 5.0e+12 cm^-2
SiO2 thickness = 1.0 nm
HfO2 thickness, charge-gate distance h = 2.0 nm
channel depth in silicon = 1.0 nm
charge-channel distance d = 2.0 nm
dielectric constants Si, SiO2, HfO2 = 11.7, 3.9, 20.0
mean dielectric constant kappa = 15.85
e^2/(4 pi eps0) = 1.4400 eV nm
variance prefactor A = 2.5930e-03 eV^2
thermal energy at 300 K = 0.0259 eV
Ungated variance: sampled, formula
  R = 8 nm: 3.730e-03, 3.673e-03 eV^2
  R = 16 nm: 5.432e-03, 5.412e-03 eV^2
  R = 32 nm: 7.350e-03, 7.194e-03 eV^2
  R = 64 nm: 9.251e-03, 8.988e-03 eV^2
  random signs, R = 64 nm: 9.019e-03 eV^2
  added per doubling, A ln 2 = 1.797e-03 eV^2
ungated spread, R = 1e+02 nm: 0.1007 eV
ungated spread, R = 1e+03 nm: 0.1269 eV
ungated spread, R = 1e+06 nm: 0.1845 eV
gated logarithm = 0.2877
gated variance = 7.4595e-04 eV^2
gated spread = 0.0273 eV = 1.004e-03 hartree
gated spread, random sampling = 0.0274 eV
gated spread, h = 10 nm: 0.0554 eV
gated spread, h = 100 nm: 0.0918 eV
gated spread, h = 1000 nm: 0.1197 eV
gated kernel at q = 0: 2.283 eV nm^2
size of mean shift, one sign = 0.1142 eV
skewness, one sign: 0.593, sampled 0.599
Even spacing, ungated variance
  square 35.8 nm wide: 2.105e-04 eV^2
  square 143.1 nm wide: 2.164e-04 eV^2
  random charges would add A ln 4 = 3.595e-03 eV^2
Gated spread with one neglected effect restored
  even spacing: 0.0110 eV
  electron-layer thickness: 0.0279 eV
  screening, 1e+11 electrons cm^-2: 0.0253 eV
  screening, 1e+13 electrons cm^-2: 0.0079 eV
  three dielectrics: 0.0196 eV
  three dielectrics + gate penetration: 0.0257 eV
  three dielectrics + grounded body: 0.0196 eV
gate penetration length = 0.05 nm
grounded body depth = 50 nm
variance share, waves over 40 nm (gate 20 nm): 0.315
in-plane mass = 0.19 m_e, valleys = 2
electron thermal wavelength at 300 K = 9.87 nm
no test failed
```
